Screening by doubly charged oxygen vacancies among immobile acceptors

**1. Two lengths that differ by a factor of two**

Take an oxide film at 900 K with relative permittivity 100 and 10¹⁸ mobile oxygen vacancies per cm³, their charge balanced by immobile acceptors. If each vacancy carries one positive charge, a small potential applied at the surface decays into the film over 20.7 nm. If each carries two, the number of vacancies being the same, it decays over 10.35 nm. Doubling the charge halves the length, although twice as much mobile charge might suggest a factor of √2. The missing factor lies in how strongly each vacancy responds.

The model is as follows. Vacancies have charge +ze, with e > 0 and z fixed at 1 or 2, and density n₀ in the neutral bulk. Acceptors have charge −e and uniform density N_A, and they do not move. The permittivity ε = ε_r ε₀ is constant, electrons and holes are neglected, and each vacancy feels the average potential φ(x), measured from the neutral bulk. The vacancies have had time to reach equilibrium at temperature T. SI-based units are used, with k the Boltzmann constant.

**2. How the vacancy density follows the potential**

Consider a small region with S oxygen sites, m of them vacant. Let g₀ be the free energy of forming one charged vacancy at φ = 0, apart from the entropy of placing it. In the potential φ this cost becomes g₀ + zeφ. There are S!/[m!(S − m)!] arrangements, so the free energy is

F = m(g₀ + zeφ) − kT ln{S!/[m!(S − m)!]}.   (1)

For large numbers ln m! ≈ m ln m − m. Differentiating with respect to m gives the chemical potential

μ = g₀ + zeφ + kT ln[m/(S − m)].   (2)

Vacancies move between regions until μ is uniform. With c = m/S, and c₀ its value where φ = 0, equating (2) at the two places gives

c/(1 − c) = [c₀/(1 − c₀)] exp(−zeφ/kT).   (3)

When few sites are vacant, 1 − c and 1 − c₀ are both close to one. The density is then

n = n₀ exp(−zeφ/kT).   (4)

A positive potential repels vacancies and lowers their density. The exponent contains the charge number z because the electrostatic energy of a vacancy is proportional to its charge.

**3. The linearised equation**

The bulk is neutral, so zen₀ − eN_A = 0 and

N_A = zn₀.   (5)

The acceptor density keeps this value at every φ. The charge density is therefore

ρ = zen − eN_A = zen₀[exp(−zeφ/kT) − 1].   (6)

Poisson's equation in one dimension, εφ″ = −ρ, becomes

φ″ = (zen₀/ε)[1 − exp(−zeφ/kT)].   (7)

For |zeφ| ≪ kT, the expansion exp(−zeφ/kT) ≈ 1 − zeφ/kT turns the bracket into zeφ/kT. Hence

φ″ = φ/λ_z²,  λ_z = √[εkT/(z²e²n₀)].   (8)

In a half space x > 0 the general solution is A exp(−x/λ_z) + B exp(x/λ_z). The potential must vanish deep in the bulk, so B = 0, and the surface value φ_s fixes A:

φ(x) = φ_s exp(−x/λ_z).   (9)

At equal n₀, ε and T, equation (8) gives

λ₂/λ₁ = √(1/4) = 1/2.   (10)

The two factors of z can be traced separately. The change in vacancy number is δn = −n₀zeφ/kT, which doubles with z because the force on each vacancy doubles. The change in charge is δρ = zeδn, which doubles once more because each displaced vacancy carries twice the charge. The response is four times as strong, and the length is its inverse square root.

For the opening example, with ε = 8.854 × 10⁻¹⁰ F/m and kT/e = 0.07756 V,

λ₁² = (8.854 × 10⁻¹⁰ × 0.07756)/(1.602 × 10⁻¹⁹ × 10²⁴) m² = 4.29 × 10⁻¹⁶ m².

This gives λ₁ = 20.7 nm and λ₂ = 10.35 nm. Numerical solution of the full equation (7) with a surface potential of 0.01 mV gives decay lengths that agree with these to all printed digits.

**4. What is held equal**

The factor of one half belongs to equal vacancy density. By (5), the acceptor density is then twice as large in the doubly charged case: 2 × 10¹⁸ cm⁻³ instead of 10¹⁸ cm⁻³. Other comparisons follow from the linear response of several mobile species. If species i has signed charge number z_i and bulk density n_i, it obeys (4) with its own charge, and its charge density changes by −z_i²e²n_iφ/kT. Adding these changes in Poisson's equation gives

1/λ² = (e²/εkT) Σ z_i²n_i,   (11)

where the sum runs over mobile species. Fixed charges secure neutrality but do not enter the sum.

Suppose first that the acceptor density is held equal. Then n₀ = N_A/z, and the sum is z²N_A/z = zN_A. The ratio becomes

λ₂/λ₁ = 1/√2 ≈ 0.707 at equal N_A.   (12)

The mobile charge density in the bulk, zen₀ = eN_A, is now the same in both cases. The factor comes only from the doubled force on each vacancy.

Suppose instead that n₀ is held equal but the acceptors can also move. Their density zn₀ adds to the sum, which becomes z²n₀ + zn₀ = z(z + 1)n₀. This is 2n₀ for z = 1 and 6n₀ for z = 2, so

λ₂/λ₁ = √(2/6) = 1/√3 ≈ 0.577 with mobile acceptors.   (13)

Immobility of the acceptors is therefore a condition for the ratio one half. Numerical decay lengths from the corresponding nonlinear equations give ratios of 0.7071 and 0.5774 in these two cases.

**5. How small the potential must be**

Define u = zeφ/kT. Multiplying (7) by ze/kT gives

u″ = (1 − e⁻ᵘ)/λ_z².   (14)

Multiply by u′. The left side is the derivative of u′²/2, and the right side is the derivative of (u + e⁻ᵘ)/λ_z². Integrating from the bulk, where u = u′ = 0, yields

u′² = (2/λ_z²)(e⁻ᵘ + u − 1).   (15)

Let u now denote the surface value. The linear solution (9) has |u′| = |u|/λ_z at the surface, so the true surface field divided by the linear one is

R(u) = √[2(e⁻ᵘ + u − 1)]/|u|.   (16)

Since e⁻ᵘ + u − 1 = u²/2 − u³/6 + …, the quantity under the root divided by u² is 1 − u/3 + …, and

R(u) ≈ 1 − u/6.   (17)

For z = 2 and a surface potential of +10 mV, u = 2 × 10/77.56 = 0.258. Equation (16) gives R = 0.959, a field 4.1 % below the linear value. At −10 mV, R = 1.045. The asymmetry has a direct cause: a negative potential can draw in more and more vacancies, while a positive one can at most remove those present and expose the acceptors. At +50 mV and −50 mV the factors are 0.82 and 1.27.

The condition is on zeφ/kT, so doubly charged vacancies leave the linear range at half the potential that singly charged ones do.

**6. A film with blocking electrodes**

Let the film occupy 0 < x < L with L = 100 nm, with electrodes at +φ_s and −φ_s, φ_s = 10 mV, that vacancies cannot cross. In the linear approximation the potential is antisymmetric about the midplane. The solution of (8) with these boundary values is

φ(x) = φ_s sinh[(L/2 − x)/λ_z]/sinh[L/(2λ_z)].   (18)

The charge is antisymmetric too, so its integral vanishes and the number of vacancies is conserved with n₀ unchanged. At a depth of 10 nm, (18) gives 6.09 mV for z = 1. For z = 2 it gives

10 mV × sinh(40/10.351)/sinh(50/10.351) = 3.80 mV.

The nonlinear solutions at fixed vacancy number give 6.06 mV and 3.65 mV.

Two nonlinear effects compete at this depth. The potential decays more slowly near the positive electrode, which raises it, but the middle of the film shifts downwards, which lowers it by more. Conservation of vacancies means that the total charge in the film stays zero, so by Gauss's law the fields at the two electrodes are equal. For L ≫ λ_z the middle is a neutral plateau at some potential p. The drops from the electrodes to the plateau are φ_s − p on the left and −(φ_s + p) on the right. With u = zeφ_s/kT, equation (17) gives to leading order

(φ_s − p)(1 − u/6) = (φ_s + p)(1 + u/6).   (19)

The products pu/6 are equal on both sides and cancel. What remains is −2p = uφ_s/3, so

p = −uφ_s/6.   (20)

This is −0.43 mV for z = 2, against −0.415 mV in the nonlinear solution. The left side of (19) then equals φ_s(1 + u/6)(1 − u/6), which contains no term of first order in u. The electrode field is accordingly very close to linear: 0.00964 MV/cm, compared with φ_s/λ₂ = 10 mV/10.351 nm = 0.00966 MV/cm. The corresponding electrode charge is 0.085 µC/cm².

**7. Correlations between vacancies**

Equation (4) lets each vacancy respond to the average potential. In fact vacancies repel one another and keep apart. The leading effect can be estimated by replacing the acceptors with a smooth background and treating density fluctuations as Gaussian.

Write κ = 1/λ_z, and let n_k be the Fourier amplitude of the density at wave number k in a volume V. For independent particles a fluctuation costs kT|n_k|²/(2n₀V). The Coulomb energy adds z²e²|n_k|²/(2εk²V), which is κ²/k² times the first cost. The stiffness of each mode is thus multiplied by 1 + κ²/k², and its free energy rises by (kT/2) ln(1 + κ²/k²). The Coulomb sum includes the interaction of each vacancy with itself, which contributes (kT/2)κ²/k² per mode and must be subtracted. With d³k/(2π)³ = k²dk/(2π²), the excess free energy per volume is

f = (kT/4π²) ∫₀^∞ k²[ln(1 + κ²/k²) − κ²/k²] dk.   (21)

Set k = κy. Integration by parts up to a large limit Y gives

∫₀^Y y² ln(1 + 1/y²) dy = (Y³/3) ln(1 + 1/Y²) + (2/3)(Y − arctan Y).

The first term tends to Y/3 and arctan Y to π/2, so the sum approaches Y − π/3. Subtracting ∫₀^Y dy = Y leaves −π/3, and

f = −kTκ³/(12π).   (22)

Because κ³ is proportional to n^(3/2), its second derivative with respect to n is 3κ³/(4n²). Define l_B = e²/(4πεkT), the distance at which two unit charges interact with energy kT. Then κ² = 4πz²l_B n, and

(n/kT) d²f/dn² = −κ³/(16πn) = −z²l_B/(4λ_z).   (23)

The excess chemical potential is df/dn. Uniformity of the total chemical potential now requires

(kT/n₀)[1 − z²l_B/(4λ_z)] δn = −zeφ.   (24)

The response δn is enhanced by the inverse of the bracket, so λ_z² is multiplied by the bracket itself. Applying a bulk free energy to a potential that varies over λ_z makes this an estimate; at leading order, allowing for that variation makes the correction about a tenth larger. For z = 2 in the example, terms of higher order in z²l_B/λ_z cancel most of that increase. The discreteness of the acceptors is also left out.

In the example l_B = 0.186 nm. The reduction of λ² is 0.22 % for z = 1 and 1.8 % for z = 2; direct quadrature of (21) confirms the second figure. Within this estimate the correction grows as z³, because z² appears explicitly and 1/λ_z supplies another z, and the ratio λ₂/λ₁ moves from 0.500 to 0.496. Discrete acceptors can change these small corrections appreciably and alter their dependence on z.

**8. Sites, pairs and electrons**

Site exclusion follows from (3). Since d ln[c/(1 − c)] = dc/[c(1 − c)], the linear response is reduced by the factor 1 − c₀, and the length grows by (1 − c₀)^(−1/2). Here c₀ = 2 × 10⁻⁵, which is negligible.

A vacancy may bind to an acceptor. With six neighbouring oxygen sites per acceptor, an oxygen site density N_O and a binding energy E_b, the dilute equilibrium ratio is

n_bound/n_free = 6(N_A/N_O) exp(E_b/kT).   (25)

An assumed E_b of 0.3 eV gives 1.1 %. If binding and release are fast, the bound density follows the same exponential as the free density, and bound vacancies still contribute to screening. If they are frozen in place, the mobile density at fixed total falls by about 1.1 % and λ₂ rises by about 0.6 %.

Electrons of density n_e add to the sum in (11), which becomes 4n₀ + n_e for z = 2. At fixed n₀ the length falls by 1 % when

n_e = 4n₀(1/0.99² − 1) = 8.1 × 10¹⁶ cm⁻³.   (26)

For an assumed band mass of five electron masses this places the Fermi level 0.76 eV below the conduction band edge. With equal hole mass and a gap of 2.8 eV, the intrinsic density is 2 × 10¹³ cm⁻³, far below this limit. The actual density depends on the Fermi level, which strong reduction of the oxide can raise. Holes screen in the same way and have the same 1 % limit, which matters when oxidation lowers the Fermi level.

**9. Time to reach equilibrium**

The lengths above apply after the vacancies have rearranged. In a uniform field E, a vacancy with diffusivity D drifts at velocity DzeE/kT; this is the value for which drift and diffusion cancel in the distribution (4). The conductivity is therefore

σ = zen₀ · Dze/kT = εD/λ_z².   (27)

The resistance of a unit area of film is L/σ = Lλ_z²/(εD). Each electrode stores charge εφ_s/λ_z, so its capacitance is ε/λ_z, or 8.55 µF/cm² for z = 2. Two in series give ε/(2λ_z), and the charging time is

τ = λ_zL/(2D)  for L ≫ λ_z.   (28)

The screening layers occupy a fraction of order λ_z/L of the film, so (28) carries a relative error of that order; here the slowest relaxation time of linear drift and diffusion is about 13 % shorter than (28). For the diffusivity take D = a²ν exp(−E_m/kT), with jump length a = 0.28 nm, attempt rate ν = 10¹³ s⁻¹ and barrier E_m = 0.6 eV. These rough values give τ ≈ 1.5 µs at 900 K.

At 300 K, with a relative permittivity of 300, the product εT is unchanged, and so is λ₂. The charging time, however, becomes about 8 s. A pulse of small voltage much shorter than that finds the vacancies nearly fixed, and λ₂ does not describe the response to it. A large voltage moves them sooner: with 1 V across the film, the drift velocity above carries vacancies about 40 nm in 0.8 s. These 300 K values leave out binding to acceptors. With the E_b assumed in Section 8, the ratio (25) is well above one at 300 K, so most vacancies would be bound; λ₂ would change and charging would be slower still.

**10. Real high-k films**

The main example is in the regime of acceptor-doped SrTiO₃, where oxygen vacancies are commonly doubly charged and acceptors such as Al on Ti sites are immobile at these temperatures. Its permittivity, defect density and migration barrier are rough typical values. The example assumes that no potential is present before the small one is applied. Real surfaces and electrodes can have a built-in potential of some tenths of a volt, and the decay length then changes. With +0.3 V already at the surface, equation (7) for z = 2 at 900 K lets a small added potential fall to 1/e only at a depth of about 25 nm, instead of 10.35 nm. Equation (7) neglects electrons, which such a surface attracts; with the bulk electron density of (26), the depth would be about 20 nm. In the film of Section 6, with ±10 mV at the electrodes and no built-in potential, the electrode field is about 1 % of a rough breakdown field of 1 MV/cm. With +0.3 V at the surface and few electrons in the film, the field there is about 14 % of it.

Device operation can also violate the assumption of a small potential. Gate voltages are of order 1 V, while kT/(2e) is 39 mV at 900 K and only 13 mV at 300 K, nearer to the temperature at which gates operate. If +1 V fell across one screening layer at 900 K, u would be 25.8, and (16) would give R ≈ √(2 × 24.8)/25.8 = 0.27: without electrons, the field would be about a quarter of the linear prediction. Whether electrons can be neglected at such a potential depends on the Fermi level. The potential multiplies their density by about 4 × 10⁵. A bulk density equal to the intrinsic value of Section 8 would reach about 8 × 10¹⁸ cm⁻³ at the surface, more than the acceptor density, and the field would be about 16 % larger. In an oxidised, p-type film the bulk electron density lies below the intrinsic value: with holes at the 1 % limit of Section 8, electrons reach only about 2 × 10¹⁵ cm⁻³ at the surface and leave the field practically unchanged. With a negative potential, (4) would fill every oxygen site with a vacancy when exp(|u|) = 1/c₀. This happens at |u| ≈ 10.8, or about −0.42 V. The model fails well before that point: by (16), the surface field already reaches the rough breakdown value of 1 MV/cm at about −0.23 V.

A thin HfO₂ gate film shows a different limit. Take a relative permittivity of 20, 10¹⁹ vacancies per cm³, 900 K and a thickness of 3 nm, all rough values, and assume immobile acceptors as before. Equation (8) gives λ₁ = 2.9 nm and λ₂ = 1.5 nm. The ratio is still one half, but the film is too thin to contain a neutral plateau between two screening layers. Moreover, the estimate in (24) would cut λ₂² by 63 %, too much for a leading correction to be trusted. For z = 1 the cut is eight times smaller, about 8 %. These figures hold at 900 K; at 300 K the estimated cut for z = 2 exceeds 100 %, so (24) no longer gives a screening length. The mean distance between vacancies, n₀^(−1/3) ≈ 4.6 nm, is also larger than both screening lengths and than the film thickness. In such a film λ₁ and λ₂ are no more than rough indications, and a reliable profile needs a treatment of individual charges. In the main example the mean distance is 10 nm, close to λ₂, so the smooth profile there describes an average over the film area and not the potential near a single vacancy.

The numerical output below lists the parameters and screening lengths of both films.

Computed results

```
SrTiO3-like film: T = 900 K, eps_r = 100
vacancy density n0 = 1.0e+18 cm^-3
acceptor density for z=2 = 2.0e+18 cm^-3
thickness = 100 nm, electrodes +/- 10 mV
thermal voltage kT/e = 77.56 mV
lambda_1 formula = 20.703 nm, numerical = 20.703 nm
lambda_2 formula = 10.351 nm, numerical = 10.351 nm
numerical ratio, equal vacancy density = 0.5000
ratio, equal acceptor density = 0.7071
ratio, mobile acceptors = 0.5774
z=1: phi at 10 nm, linear = 6.088 mV
z=1: phi at 10 nm, nonlinear = 6.059 mV
z=2: phi at 10 nm, linear = 3.804 mV
z=2: phi at 10 nm, nonlinear = 3.649 mV
u at +10 mV, z=2 = 0.2579
half-space field/linear at +10 mV = 0.9588
half-space field/linear at -10 mV = 1.0449
half-space field/linear at +50 mV = 0.8243
half-space field/linear at -50 mV = 1.2702
midplane potential, z=2 = -0.415 mV
estimate -u*phi_s/6 = -0.430 mV
electrode field, z=2 = 0.00964 MV/cm
field / rough breakdown field (1 MV/cm) = 0.0096
electrode charge, z=2 = 0.0854 uC/cm2
linear capacitance per electrode, z=2 = 8.55 uF/cm2
Bjerrum length l_B = 0.1857 nm
correlation cut of lambda^2, z=1 = 0.224 %
correlation cut of lambda^2, z=2 = 1.794 %
same, z=2, by quadrature = 1.794 %
ratio lambda_2/lambda_1 with correlations = 0.4961
vacant fraction of oxygen sites = 1.98e-05
assumed pair binding = 0.3 eV
bound/free vacancies = 1.14 %
assumed gap = 2.8 eV, carrier mass = 5 m_e
intrinsic carrier density = 2.1e+13 cm^-3
carriers that cut lambda_2 by 1 % = 8.12e+16 cm^-3
Fermi level below band edge at that density = 0.76 eV
jump 0.28 nm, rate 1e+13 1/s, barrier 0.6 eV
charging time at 900 K = 1.5e-06 s
lambda_2 at 300 K with eps_r = 300: 10.351 nm
charging time at 300 K = 7.9e+00 s
HfO2-like film: eps_r = 20, T = 900 K
HfO2: n0 = 1.0e+19 cm^-3, thickness = 3 nm
HfO2: lambda_1 = 2.928 nm, lambda_2 = 1.464 nm
HfO2: correlation cut of lambda_2^2 = 63 %
```
